# Choosing the smearing width for electronic friction of slow ions: verification in Python

```python
# RESULT UNDER TEST
# The electronic friction tensor of slow ions in a metal,
#   Lambda_ij = 2 pi sum_{k,k'} g_i g_j* delta(e_k - EF) delta(e_k' - EF),
# evaluated with Gaussian deltas of width sigma on a momentum mesh 2 pi / L,
# has a plateau in sigma that opens downwards as L grows, and the plateau
# value is the continuum Fermi-surface integral.
# Symbols (Hartree atomic units inside, hbar = m_e = e = 1):
#   kF, EF  Fermi momentum and energy     V(q)  screened proton potential
#   gamma   friction of a single proton   R     proton-proton separation
#   par, perp  friction per proton when a pair moves along / across its axis
import numpy as np
from scipy import constants as sc
from scipy.fft import rfftn, irfftn, next_fast_len
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn
from pyscf.dft import libxc

pi = np.pi
HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e9              # nm
FS = sc.physical_constants['atomic unit of time'][0] * 1e15       # fs
MP = sc.m_p / sc.m_e
FRIC = HA * FS / BOHR**2                                        # eV fs/nm^2
STOP = HA / BOHR                                                # eV/nm

# ---------------- example inputs ----------------
density_nm3 = 180.0
separation_nm = 0.10
energy_eV = 100.0
boxes_nm = [2.5, 5.0, 10.0]
widths_eV = 0.1 * 2.0 ** (0.5 * np.arange(11))
tolerance = 0.01
host_Z, host_mass_u, host_valence = 13, 27.0, 3

n0 = density_nm3 * BOHR**3
kF = (3 * pi**2 * n0) ** (1 / 3)
EF = kF**2 / 2
R = separation_nm / BOHR
speed = np.sqrt(2 * energy_eV / HA / MP)

# ---------------- screened potential ----------------
def xc_derivatives(n):
    out = libxc.eval_xc('lda,pw', np.array([n]), spin=0, deriv=2)
    return float(np.ravel(out[1][0])[0]), float(np.ravel(out[2][0])[0])

fxc = xc_derivatives(n0)[1]
step = 1e-3 * n0
fxc_difference = (xc_derivatives(n0 + step)[0]
                  - xc_derivatives(n0 - step)[0]) / (2 * step)
assert abs(fxc_difference / fxc - 1) < 1e-4

def chi_static(q):
    x = np.maximum(np.asarray(q, float) / (2 * kF), 1e-4)
    gap = np.maximum(np.abs(1 - x), 1e-14)
    return -kF / pi**2 * (0.5 + (1 - x**2) / (4 * x) * np.log((1 + x) / gap))

def potential(q):
    return -4 * pi / (q**2 - (4 * pi + fxc * q**2) * chi_static(q))

for q in (0.6, 1.3, 2.5):
    f = lambda k: k * np.log(abs((2 * k + q) / (2 * k - q)))
    if q / 2 < kF:
        integral = quad(f, 0, q / 2)[0] + quad(f, q / 2, kF)[0]
    else:
        integral = quad(f, 0, kF)[0]
    assert abs(-integral / (pi**2 * q) / chi_static(q) - 1) < 1e-5

# ---------------- continuum Fermi-surface integrals ----------------
q_table = np.linspace(0, 6.0, 12001)
V2_table = potential(q_table) ** 2
x_table = np.maximum(q_table * R, 1e-5)
j1_over_x = spherical_jn(1, x_table) / x_table
w_par = spherical_jn(0, x_table) - 2 * j1_over_x
angular = np.array([np.full_like(x_table, 1 / 3), 1 / 3 + w_par,
                    1 / 3 + j1_over_x])
running = cumulative_trapezoid(q_table**3 * V2_table * angular, q_table,
                               axis=1, initial=0) / (4 * pi**3)
exact = np.array([np.interp(2 * kF, q_table, c) for c in running])
gamma, par, perp = exact

def continuum_smeared(sigma):
    x, w = np.polynomial.hermite.hermgauss(60)
    e = EF + np.sqrt(2) * sigma * x
    keep = e > 0
    k, w = np.sqrt(2 * e[keep]), w[keep] / np.sqrt(pi)
    total, diff = k[:, None] + k, np.abs(k[:, None] - k)
    return np.array([w @ (np.interp(total, q_table, c)
                          - np.interp(diff, q_table, c)) @ w for c in running])

# ---------------- independent road: dynamic response ----------------
def dynamic_friction(v):
    """Power absorbed from a proton of speed v, divided by v squared."""
    t, wt = np.polynomial.legendre.leggauss(400)
    m, wm = np.polynomial.legendre.leggauss(80)
    qmax = 2 * (kF + v)
    q, wq = (t[:, None] + 1) * qmax / 2, wt * qmax / 2
    mu, wmu = (m[None, :] + 1) / 2, wm / 2
    omega = q * mu * v
    z, u = q / (2 * kF), omega / (q * kF) + 1e-10j
    branch = lambda y: (1 - y**2) * (np.log(y + 1) - np.log(y - 1)) / (8 * z)
    chi0 = -kF / pi**2 * (0.5 + branch(z - u) + branch(z + u))
    chi = chi0 / (1 - (4 * pi / q**2 + fxc) * chi0)
    integrand = q**2 * (4 * pi / q**2) ** 2 * omega * (-chi.imag)
    return (wq @ integrand @ wmu) / (2 * pi**2) / v**2

assert abs(dynamic_friction(0.01) / gamma - 1) < 0.01
dynamic_ratio = dynamic_friction(speed) / gamma

# ---------------- smeared transitions on a momentum mesh ----------------
def gaussian(e, sigma):
    return np.exp(-0.5 * (e / sigma) ** 2) / (sigma * np.sqrt(2 * pi))

def mesh_weights(dk, sigma, offset):
    n = int(np.ceil(np.sqrt(2 * (EF + 5 * sigma)) / dk)) + 1
    k = (np.arange(-n, n + 1) + offset) * dk
    k2 = k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2
    return gaussian(k2 / 2 - EF, sigma)

def mesh_kernels(dk, points):
    q = np.arange(points) * dk
    qx, qy, qz = q[:, None, None], q[None, :, None], q[None, None, :]
    q2 = qx**2 + qy**2 + qz**2
    copies = np.where(np.arange(points) == 0, 1.0, 2.0)
    base = np.interp(np.sqrt(q2), q_table, V2_table)
    base *= (copies[:, None, None] * copies[None, :, None]
             * copies[None, None, :])
    base *= 2 * pi * (dk / (2 * pi)) ** 6
    phase = np.cos(qz * R)
    self_part = base * q2 / 3
    return [self_part, self_part + base * qz**2 * phase,
            self_part + base * (qx**2 + qy**2) / 2 * phase]

def mesh_friction(weights, kernels):
    points = weights.shape[0]
    size = next_fast_len(2 * points, real=True)
    transform = rfftn(weights, s=(size,) * 3)
    pairs = irfftn(np.abs(transform) ** 2, s=(size,) * 3)
    pairs = pairs[:points, :points, :points]
    return np.array([np.sum(pairs * K[:points, :points, :points])
                     for K in kernels])

# explicit pair sum, tilted pair axis: checks the FFT and the tensor form
dk = 2 * pi / (2.0 / BOHR)
sigma = 2.26 / HA
w = mesh_weights(dk, sigma, 0.5)
half = w.shape[0] // 2
axis = (np.arange(-half, half + 1) + 0.5) * dk
K3 = np.stack(np.meshgrid(axis, axis, axis, indexing='ij'), -1).reshape(-1, 3)
chosen = np.abs((K3**2).sum(1) / 2 - EF) < 4 * sigma
K3, wk = K3[chosen], w.ravel()[chosen]
dq = [K3[:, None, i] - K3[None, :, i] for i in range(3)]
pair_weight = np.interp(np.sqrt(dq[0]**2 + dq[1]**2 + dq[2]**2),
                        q_table, V2_table)
pair_weight *= wk[:, None] * wk * 2 * pi * (dk / (2 * pi)) ** 6
unit = np.array([1.0, 2.0, 2.0]) / 3
phase = np.cos(R * sum(unit[i] * dq[i] for i in range(3)))
direct_self = sum(np.sum(pair_weight * d * d) for d in dq) / 3
pair_weight *= phase
cross = np.array([[np.sum(pair_weight * dq[i] * dq[j]) for j in range(3)]
                  for i in range(3)])
fft_self = mesh_friction(w, mesh_kernels(dk, w.shape[0]))[0]
assert abs(direct_self / fft_self - 1) < 1e-3
projector = np.outer(unit, unit)
closed_cross = ((par - gamma) * projector
                + (perp - gamma) * (np.eye(3) - projector))
cross_error = np.max(np.abs(cross - closed_cross)) / gamma
assert cross_error < 0.03
del dq, pair_weight, phase

# scan of smearing width, mesh and mesh offset
scan = {}
for box in boxes_nm:
    dk = 2 * pi * BOHR / box
    largest = mesh_weights(dk, widths_eV[-1] / HA, 0.0).shape[0]
    kernels = mesh_kernels(dk, largest)
    scan[box] = np.array([[mesh_friction(mesh_weights(dk, s / HA, offset),
                                         kernels) for s in widths_eV]
                          for offset in (0.0, 0.5)])
smeared = np.array([continuum_smeared(s / HA) for s in widths_eV])

def find_plateau(values):
    mean = values.mean(axis=0)
    spread = np.max(np.abs(values[0] - values[1]) / mean, axis=1)
    bad = np.nonzero(spread > tolerance)[0]
    low = bad.max() + 1 if len(bad) else 0
    assert low < len(widths_eV), 'no mesh-converged width'
    high = low
    while (high + 1 < len(widths_eV) and
           np.max(np.abs(mean[high + 1] / mean[low] - 1)) < tolerance):
        high += 1
    return low, high, mean[(low + high) // 2], spread

plateaus = [find_plateau(scan[box]) for box in boxes_nm]
lows = [p[0] for p in plateaus]
assert lows[0] > lows[1] > lows[2]
assert plateaus[2][1] - plateaus[2][0] > plateaus[0][1] - plateaus[0][0]
low, high, plateau_value, fine_spread = plateaus[-1]
assert np.max(np.abs(plateau_value / exact - 1)) < 0.01
fine_mean = scan[boxes_nm[-1]].mean(axis=0)
assert np.max(np.abs(fine_mean[low:] / smeared[low:] - 1)) < 0.005

# sampling error of the density of states against Poisson summation
box_length = boxes_nm[-1] / BOHR
dk = 2 * pi / box_length
test_width_eV = 0.2
sigma = test_width_eV / HA
m = np.arange(-4, 5)
m1, m2, m3 = np.meshgrid(m, m, m, indexing='ij')
length = box_length * np.sqrt(m1**2 + m2**2 + m3**2)
nonzero = length > 0
r = length[nonzero]
terms = np.sin(kF * r) / (kF * r) * np.exp(-(sigma * r / kF) ** 2 / 2)
parity = (-1.0) ** np.abs(m1 + m2 + m3)[nonzero]
scale = 6 / (kF * box_length) * np.exp(-(sigma * box_length / kF) ** 2 / 2)
dos_errors = []
for offset, sign in ((0.0, 1.0), (0.5, parity)):
    dos = mesh_weights(dk, sigma, offset).sum() * (dk / (2 * pi)) ** 3
    found = dos / (kF / (2 * pi**2)) - 1
    predicted = np.sum(sign * terms)
    assert abs(found - predicted) < 0.1 * scale
    dos_errors.append((found, predicted))

# ------- coherent array: k-conserving transitions, two plane waves only -------
# (a real 1 nm cell has many more waves near EF, which mix with one another)
cell = 1.0 / BOHR
G = 2 * pi / cell
U = abs(potential(G)) / cell**3

def vertical_ratio(sigma):
    """Diagonalized two-band sum divided by its weak-coupling value."""
    grid = np.linspace(-6, 6, 181)
    x = (grid * 2 * sigma / G)[:, None]
    u = EF - G**2 / 8 - x**2 / 2 + 6 * sigma * (grid / 6)[None, :]
    H = np.zeros(u.shape + (2, 2))
    H[..., 0, 0] = (x - G / 2) ** 2 / 2 + u
    H[..., 1, 1] = (x + G / 2) ** 2 / 2 + u
    H[..., 0, 1] = H[..., 1, 0] = U
    e, c = np.linalg.eigh(H)
    D = np.array([[0, 1j * G * U], [-1j * G * U, 0]])
    element = np.einsum('abi,ij,abj->ab', c[..., 0], D, c[..., 1])
    density = (np.abs(element) ** 2 * gaussian(e[..., 0] - EF, sigma)
               * gaussian(e[..., 1] - EF, sigma))
    area = (x[1, 0] - x[0, 0]) * (u[0, 1] - u[0, 0])
    return 2 * pi * density.sum() * area / ((G * U) ** 2 * 2 * pi / G)

vertical = {factor: vertical_ratio(factor * U) for factor in (4.0, 1.0, 0.5)}
for factor, value in vertical.items():
    assert abs(value / np.exp(-1 / factor**2) - 1) < 0.01

# ---------------- neglected effect: nonlinear scattering ----------------
# Yukawa potential; other shapes obeying the same Friedel sum rule can put the
# nonlinear friction above the linear value instead of below it
ell = np.arange(10)

def phase_shifts(charge, alpha):
    start, end = 1e-3, 18.0
    def rhs(r, y):
        u, du = y[:10], y[10:]
        v = -charge * np.exp(-alpha * r) / r
        return np.concatenate([du, (ell * (ell + 1) / r**2 + 2 * v
                                    - kF**2) * u])
    y0 = np.concatenate([np.ones(10), (ell + 1) / start - charge / (ell + 1)])
    y = solve_ivp(rhs, (start, end), y0, method='DOP853',
                  rtol=1e-9, atol=1e-12).y[:, -1]
    u, du, x = y[:10], y[10:], kF * end
    j, n = spherical_jn(ell, x), spherical_yn(ell, x)
    dj = j + x * spherical_jn(ell, x, derivative=True)
    dn = n + x * spherical_yn(ell, x, derivative=True)
    delta = np.arctan((kF * dj * u - x * j * du) / (kF * dn * u - x * n * du))
    delta[0] = delta[0] % pi
    return delta

def scattering_friction(delta):
    s = np.sum((ell[:-1] + 1) * np.sin(delta[:-1] - delta[1:]) ** 2)
    return n0 * kF * 4 * pi / kF**2 * s

weak = 0.01
born = 4 / (3 * pi) * quad(lambda q: q**3 / (q**2 + 1.2**2) ** 2, 0, 2 * kF)[0]
assert abs(scattering_friction(phase_shifts(weak, 1.2)) / weak**2 / born
           - 1) < 0.03
friedel = lambda a: 2 / pi * np.sum((2 * ell + 1) * phase_shifts(1.0, a)) - 1
alpha = brentq(friedel, 0.8, 3.0, xtol=1e-6)
assert abs(friedel(alpha)) < 1e-4
nonlinear = scattering_friction(phase_shifts(1.0, alpha))

# ---------------- neglected effect: elastic collisions ----------------
def elastic_stopping():
    a = 0.8854 / (1 + host_Z**0.23)
    m2 = host_mass_u * sc.atomic_mass / sc.m_e
    E = energy_eV / HA
    Ec = E * m2 / (MP + m2)
    def v(r):
        x = r / a
        return host_Z / r * (0.1818 * np.exp(-3.2 * x)
                             + 0.5099 * np.exp(-0.9423 * x)
                             + 0.2802 * np.exp(-0.4029 * x)
                             + 0.02817 * np.exp(-0.2016 * x))
    t, wt = np.polynomial.legendre.leggauss(100)
    b, wb = 5 * (t + 1), 5 * wt
    s, ws = (t + 1) / 2, wt / 2
    lo, hi = np.full_like(b, 1e-5), b + 20
    for _ in range(80):
        mid = (lo + hi) / 2
        outside = 1 - v(mid) / Ec - (b / mid) ** 2 > 0
        hi, lo = np.where(outside, mid, hi), np.where(outside, lo, mid)
    r = hi[:, None] / (1 - s**2)
    root = np.sqrt(np.maximum(1 - v(r) / Ec - (b[:, None] / r) ** 2, 1e-14))
    theta = pi - 4 * b / hi * ((s / root) @ ws)
    transfer = 4 * MP * m2 / (MP + m2) ** 2 * E * np.sin(theta / 2) ** 2
    return n0 / host_valence * 2 * pi * np.sum(wb * b * transfer) * STOP

elastic = elastic_stopping()
mass1 = sc.m_p / sc.atomic_mass
common = (mass1 + host_mass_u) * (1 + host_Z**0.23)
reduced = 32.53 * host_mass_u * energy_eV / 1000 / (host_Z * common)
fit = np.log(1 + 1.1383 * reduced) / (2 * (reduced + 0.01321 * reduced**0.21226
                                           + 0.19593 * np.sqrt(reduced)))
fit *= 8.462e-15 * host_Z * mass1 / common * density_nm3 / host_valence * 1e14
assert abs(elastic / fit - 1) < 0.10

# ---------------- neglected effect: Coulomb separation ----------------
doubling = quad(lambda s: 2 * R * np.sqrt(R * MP / 2 * (1 + s**2) / 2),
                0, 1)[0] * FS
def separate(t, y):
    return [y[1], 1 / (MP / 2 * y[0] ** 2)]
motion = solve_ivp(separate, (0, doubling / FS), [R, 0], rtol=1e-9, atol=1e-11)
assert abs(motion.y[0, -1] / (2 * R) - 1) < 1e-4

# ---------------- printed results ----------------
print(f'electron density {density_nm3:.0f} nm^-3; Fermi energy {EF*HA:.3f} eV')
print(f'Fermi momentum {kF/BOHR:.3f} nm^-1; '
      f'Fermi speed {kF*BOHR/FS:.4f} nm/fs')
print(f'LDA kernel f_xc {fxc:.4f} hartree bohr^3')
print(f'proton energy {energy_eV:.0f} eV; speed {speed*BOHR/FS:.4f} nm/fs')
print(f'pair separation {separation_nm:.2f} nm')
print(f'friction unit: 1 atomic unit = {FRIC:.3f} eV fs/nm^2')
print('single-proton friction, half-step offset, eV fs/nm^2:')
print('width eV | L=2.5 nm | L=5 nm | L=10 nm | continuum | 10 nm offset spread %, largest of single and pairs')
for i, s in enumerate(widths_eV):
    row = [scan[box][1, i, 0] * FRIC for box in boxes_nm]
    print(f'{s:6.3f}  {row[0]:9.3f} {row[1]:9.3f} {row[2]:9.3f} '
          f'{smeared[i,0]*FRIC:9.3f} {100*fine_spread[i]:9.3f}')
for box, p in zip(boxes_nm, plateaus):
    print(f'L {box:4.1f} nm: hbar vF/L {kF*BOHR/box*HA:.4f} eV; plateau '
          f'{widths_eV[p[0]]:.3f} to {widths_eV[p[1]]:.3f} eV')
print(f'width used at L=10 nm: {widths_eV[(low+high)//2]:.3f} eV')
for name, a, b in zip(('single', 'pair along axis', 'pair across axis'),
                      plateau_value, exact):
    print(f'{name}: plateau {a*FRIC:.3f}, integral {b*FRIC:.3f} eV fs/nm^2'
          f' per proton; linear-model loss {a*speed*STOP:.3f} eV/nm')
print(f'cross terms (integral): along {(par-gamma)*FRIC:.3f}, '
      f'across {(perp-gamma)*FRIC:.3f} eV fs/nm^2')
print(f'opposite motion (integral): along {(2*gamma-par)*FRIC:.3f}, '
      f'across {(2*gamma-perp)*FRIC:.3f} eV fs/nm^2')
print(f'single-proton momentum damping rate {gamma/MP/FS*1000:.3f} ps^-1')
print(f'tilted-pair tensor: largest error / gamma {100*cross_error:.2f} %')
for name, d in zip(('zero', 'half-step'), dos_errors):
    print(f'state-density error, L=10 nm, width {test_width_eV} eV, {name} '
          f'offset: mesh {100*d[0]:.3f} %, Poisson {100*d[1]:.3f} %')
print(f'coherent array, 1 nm cell: coupling U {U*HA:.4f} eV')
print('two-plane-wave model: k-conserving sum / weak-coupling value at width/U = 4, 1, 0.5: '
      + ', '.join(f'{v:.4f}' for v in vertical.values()))
print(f'Friedel-tuned Yukawa screening {alpha/BOHR:.3f} nm^-1; nonlinear friction '
      f'{nonlinear*FRIC:.3f} eV fs/nm^2')
print(f'nonlinear / linear friction, Yukawa shape only {nonlinear/gamma:.3f}')
print(f'dynamic / zero-speed friction at {energy_eV:.0f} eV '
      f'{dynamic_ratio:.4f}')
print(f'elastic (nuclear) energy loss {elastic:.3f} eV/nm')
print(f'unscreened pair doubles its separation in {doubling:.3f} fs')
print(f'thermal energy at 300 K {sc.k*300/sc.e:.4f} eV')
print('every check passed')
```

Running it gives:

```
electron density 180 nm^-3; Fermi energy 11.625 eV
Fermi momentum 17.468 nm^-1; Fermi speed 2.0222 nm/fs
LDA kernel f_xc -3.9458 hartree bohr^3
proton energy 100 eV; speed 0.1384 nm/fs
pair separation 0.10 nm
friction unit: 1 atomic unit = 235.052 eV fs/nm^2
single-proton friction, half-step offset, eV fs/nm^2:
width eV | L=2.5 nm | L=5 nm | L=10 nm | continuum | 10 nm offset spread %, largest of single and pairs
 0.100     74.277    48.197    55.159    52.715     1.022
 0.141     68.696    47.648    55.408    52.714     5.027
 0.200     54.789    48.973    54.206    52.712     4.155
 0.283     47.134    51.326    53.107    52.707     1.442
 0.400     46.468    52.941    52.733    52.698     0.144
 0.566     49.356    52.953    52.680    52.680     0.001
 0.800     52.079    52.661    52.643    52.643     0.000
 1.131     52.641    52.569    52.570    52.570     0.000
 1.600     52.348    52.422    52.422    52.422     0.000
 2.263     52.113    52.120    52.120    52.120     0.000
 3.200     51.472    51.472    51.472    51.472     0.000
L  2.5 nm: hbar vF/L 0.5324 eV; plateau 1.131 to 2.263 eV
L  5.0 nm: hbar vF/L 0.2662 eV; plateau 0.800 to 1.600 eV
L 10.0 nm: hbar vF/L 0.1331 eV; plateau 0.400 to 1.600 eV
width used at L=10 nm: 0.800 eV
single: plateau 52.643, integral 52.716 eV fs/nm^2 per proton; linear-model loss 7.286 eV/nm
pair along axis: plateau 40.871, integral 40.914 eV fs/nm^2 per proton; linear-model loss 5.657 eV/nm
pair across axis: plateau 78.968, integral 79.084 eV fs/nm^2 per proton; linear-model loss 10.930 eV/nm
cross terms (integral): along -11.802, across 26.368 eV fs/nm^2
opposite motion (integral): along 64.518, across 26.349 eV fs/nm^2
single-proton momentum damping rate 5.050 ps^-1
tilted-pair tensor: largest error / gamma 0.49 %
state-density error, L=10 nm, width 0.2 eV, zero offset: mesh -0.509 %, Poisson -0.506 %
state-density error, L=10 nm, width 0.2 eV, half-step offset: mesh 1.403 %, Poisson 1.421 %
coherent array, 1 nm cell: coupling U 0.0411 eV
two-plane-wave model: k-conserving sum / weak-coupling value at width/U = 4, 1, 0.5: 0.9394, 0.3679, 0.0183
Friedel-tuned Yukawa screening 23.431 nm^-1; nonlinear friction 46.215 eV fs/nm^2
nonlinear / linear friction, Yukawa shape only 0.877
dynamic / zero-speed friction at 100 eV 0.9992
elastic (nuclear) energy loss 2.621 eV/nm
unscreened pair doubles its separation in 3.091 fs
thermal energy at 300 K 0.0259 eV
every check passed
```
